\section{Streaming in crossed fields, accumulation region and inversion window}

A hole of charge $q>0$ and isotropic mass $m$ moves in uniform fields $\mathbf E=E\hat{\mathbf x}$ and $\mathbf B=B\hat{\mathbf z}$ with $E,B>0$, where $\mathbf E$ is the total electric field. The optical-phonon energy $\hbar\omega_0$ defines the threshold speed $v_0=\sqrt{2\hbar\omega_0/m}$. The model has three premises: no scattering below $v_0$, immediate phonon emission at $v_0$, and restart at rest after each emission. With
\begin{equation}
\omega_c=\frac{qB}{m},\qquad u=\frac{E}{B},\qquad z=\frac{v_0B}{E}=\frac{v_0}{u},
\end{equation}
the acceleration below threshold is
\begin{equation}
\mathbf a=\omega_c\,(u+v_y,\,-v_x,\,0).
\label{eq:acc}
\end{equation}
The Hall angle $\theta_H$ is measured from $\mathbf E$ towards $\mathbf E\times\mathbf B$, which points along $-\hat{\mathbf y}$, so that $\tan\theta_H=-\bar v_y/\bar v_x$ for the mean velocity $\bar{\mathbf v}$ of the streaming carriers.

The results to be derived are
\begin{equation}
\tan\theta_H=\frac{\phi-\sin\phi}{1-\cos\phi},\qquad \sin\frac{\phi}{2}=\frac z2,\qquad 0<z<2,
\label{eq:hall}
\end{equation}
and, for $z>1$, a set of closed orbits inside the passive region $|\mathbf v|<v_0$ that fills the fraction
\begin{equation}
F=\frac32\left[w-\frac{w^3}{3}-c\arccos c\right],\qquad c=\frac1z,\quad w=\sqrt{1-c^2}.
\label{eq:frac}
\end{equation}
For light and heavy holes with $m_l<m_h$ and threshold speeds $v_{0l}>v_{0h}$, inversion by accumulation of light holes requires
\begin{equation}
\frac{v_{0h}}2<\frac EB<v_{0l}.
\label{eq:window}
\end{equation}
Inversion means a larger occupation of light-hole than of heavy-hole states at a common wave vector. In the mechanism considered, heavy holes emit phonons repeatedly, some emissions leave the hole in the light band, and light holes accumulate on closed orbits.

\subsection{First derivation: trajectories in time}

\paragraph{Hall angle.} Integration of \eqref{eq:acc} from rest at $t=0$ gives
\begin{equation}
v_x=u\sin\omega_ct,\qquad v_y=-u(1-\cos\omega_ct),\qquad |\mathbf v|=\frac{2v_0}z\left|\sin\frac{\omega_ct}{2}\right|.
\end{equation}
The largest speed is $2v_0/z$. For $z<2$ it exceeds $v_0$, and the flight ends at the first phase $\phi=\omega_ct$ with $|\mathbf v|=v_0$, which is $\sin(\phi/2)=z/2$. All flights are identical, so the mean velocity is the time average over one flight:
\begin{equation}
\bar v_x=\frac u\phi\int_0^\phi\sin s\,ds=\frac{u(1-\cos\phi)}{\phi},\qquad
\bar v_y=-\frac u\phi\int_0^\phi(1-\cos s)\,ds=-\frac{u(\phi-\sin\phi)}{\phi}.
\end{equation}
Their ratio is \eqref{eq:hall}. It tends to $z/3$ for small $z$ and to $\pi/2$ as $z\to2$.

\paragraph{Closed orbits.} From a general starting velocity, $v_z$ stays constant and $(v_x,v_y)$ runs on a circle of radius $\rho$ about $(0,-u)$. The largest in-plane speed on this circle is $u+\rho$. The carrier never reaches threshold if
\begin{equation}
(u+\rho)^2+v_z^2<v_0^2 .
\end{equation}
This has solutions with $\rho>0$ when $u<v_0$, that is, $z>1$. At fixed $v_z=v_0s$ the trapped velocities fill a disc of radius $v_0(\sqrt{1-s^2}-c)$, with $|s|<w$. Division of the summed disc areas by the volume $4\pi v_0^3/3$ of the passive region gives
\begin{align}
F&=\frac32\int_0^w\left(\sqrt{1-s^2}-c\right)^2ds\notag\\
&=\frac32\left[w-\frac{w^3}3+c^2w-c\,(cw+\arcsin w)\right].
\end{align}
Since $\arcsin w=\arccos c$, this is \eqref{eq:frac}. It vanishes at $z=1$ and tends to 1 for $z\to\infty$.

\paragraph{Window.} Heavy holes starting at rest reach threshold if $u>v_{0h}/2$; for $u<v_{0h}/2$ they never emit and supply no light holes. Light holes have closed orbits if $u<v_{0l}$. Together these conditions are \eqref{eq:window}.

The window is necessary but not sufficient. A light hole at rest has $\rho=u$ and $v_z=0$, so it is trapped if $u<v_{0l}/2$. For $v_{0l}/2<u<v_{0l}$ it streams instead, and restart at rest leaves the light trap empty. Every trapped velocity then has $|\mathbf v|\ge u-\rho>u-(v_{0l}-u)$, so filling the trap requires emissions that leave light holes with a speed above this bound.

\subsection{Second derivation: balances from the stationary Boltzmann equation}

\paragraph{Hall angle.} Let $f_s(\mathbf v)$ be the distribution of streaming carriers, normalised to 1, and $\nu$ their emission rate per carrier. Since $\nabla_v\cdot\mathbf a=0$, the stationary, spatially homogeneous Boltzmann equation inside the passive region is
\begin{equation}
\mathbf a\cdot\nabla_vf_s=\nu\,\delta^3(\mathbf v),
\label{eq:bte}
\end{equation}
with $f_s=0$ wherever $\mathbf a$ points inwards through the sphere $|\mathbf v|=v_0$. Both $v_z$ and
\begin{equation}
K=\tfrac12|\mathbf v|^2+uv_y
\end{equation}
satisfy $\mathbf a\cdot\nabla_vK=\mathbf a\cdot\nabla_vv_z=0$. The source at rest therefore feeds states with $K=0$ and $v_z=0$. On the sphere, $K=0$ gives $v_y=-zv_0/2$. Outward flow requires $\mathbf a\cdot\mathbf v=\omega_cuv_x>0$. For $z<2$ there is thus one exit point,
\begin{equation}
\mathbf v_e=v_0\left(\sqrt{1-\frac{z^2}4},\,-\frac z2,\,0\right).
\end{equation}
Multiplication of \eqref{eq:bte} by a function $g$ that is smooth on the occupied arc, followed by integration by parts, yields
\begin{equation}
\langle\mathbf a\cdot\nabla_vg\rangle=\nu\,[g(\mathbf v_e)-g(0)],
\label{eq:balance}
\end{equation}
where the brackets denote the average over $f_s$.

Define the azimuth $\varphi$ by $(v_x,v_y+u)=\rho(\sin\varphi,\cos\varphi)$ with $-\pi<\varphi\le\pi$. It is zero at rest, and $\mathbf a\cdot\nabla_v\varphi=\omega_c$. At the exit point $\rho=u$ and $\cos\varphi=1-z^2/2$ with $\sin\varphi>0$, so $\varphi=\phi$ with $\sin(\phi/2)=z/2$. The choices $g=\varphi$, $v_y$ and $v_x$ in \eqref{eq:balance} give
\begin{equation}
\omega_c=\nu\phi,\qquad
\omega_c\bar v_x=\frac{\nu zv_0}2,\qquad
\omega_c(u+\bar v_y)=\nu v_0\sqrt{1-\frac{z^2}4}.
\end{equation}
Elimination of $\nu$ and use of $u=v_0/z$ lead to
\begin{equation}
\tan\theta_H=\frac{\phi-z\sqrt{1-z^2/4}}{z^2/2}.
\end{equation}
With $z=2\sin(\phi/2)$ the root term is $\sin\phi$ and the denominator is $1-\cos\phi$, which reproduces \eqref{eq:hall}.

\paragraph{Closed orbits.} Any solution $f_t$ of the source-free equation may be added to $f_s$. In the coordinates $(\rho,\varphi,v_z)$ that equation reads $\omega_c\,\partial f_t/\partial\varphi=0$, so $f_t$ is constant along each orbit. An orbit that enters through the sphere carries $f_t=0$. A nonzero $f_t$ therefore requires a circle lying wholly inside. From $|\mathbf v|^2=\rho^2-u^2+v_z^2-2uv_y$, the largest value of $|\mathbf v|^2$ occurs at $v_y=-u-\rho$ and equals $(u+\rho)^2+v_z^2$. Closed orbits of finite radius inside the sphere thus exist for $u<v_0$.

Their volume follows from cylindrical shells of radius $\rho$ and height $2\sqrt{v_0^2-(u+\rho)^2}$. With $r=(u+\rho)/v_0$,
\begin{align}
F&=3\int_c^1(r-c)\sqrt{1-r^2}\,dr\notag\\
&=3\left[\frac{w^3}3-\frac c2\left(\arccos c-cw\right)\right].
\end{align}
Substitution of $c^2=1-w^2$ turns this into \eqref{eq:frac}.

\paragraph{Window.} For $z_h=v_{0h}/u>2$ the exit condition $v_y=-z_hv_{0h}/2$ would need $|v_y|>v_{0h}$. No exit point exists, so heavy holes started at rest maintain no stationary emission. Supply of light holes thus requires $u>v_{0h}/2$. Accumulation requires a nonzero $f_t$ in the light band, hence $u<v_{0l}$. This is again \eqref{eq:window}.

\subsection{A model of p-type silicon}

The compiled transverse-optical wavenumber of silicon, 517 cm$^{-1}$ (300 K; Ioffe Institute), corresponds to $\hbar\omega_0=$ 64.1 meV, which is assumed to hold at 10 K. There $\hbar\omega_0/k_BT=$ 74.4, and phonon absorption is set to zero. The assumed masses are $m_h=$ 0.5 $m_e$ and $m_l=$ 0.15 $m_e$ in two parabolic bands. The compiled spin-orbit splitting, 0.044 eV (300 K; Ioffe Institute NSM archive), is smaller than $\hbar\omega_0$, so omission of the split-off band is a further assumption. The following figures belong to this model.

The threshold speeds are $v_{0h}=$ 212 km/s and $v_{0l}=$ 388 km/s. At $B=$ 4 T the window \eqref{eq:window} extends from 4.25 to 15.5 kV/cm. At $E=$ 6 kV/cm one finds $z_h=$ 1.42 and $z_l=$ 2.58. Heavy holes starting at rest stream with $\theta_H=$ 29.8 degrees. The closed orbits fill a fraction 0.310 of the light-hole passive region and 0.0512 of the heavy-hole one. Since $z_l>2$, light holes restarted at rest are trapped.

\subsection{What each route assumes}

Both routes assume uniform static fields perpendicular to each other, isotropic parabolic bands, and no scattering below $v_0$. The Hall angle also uses immediate emission at $v_0$ and restart at rest; the trapped fraction \eqref{eq:frac} does not use the restart condition. The window assumes the same phonon energy in both bands and emissions that can transfer a hole from the heavy to the light band.

The first route assumes that the mean velocity of streaming carriers equals the time average over one flight. It needs the explicit trajectory.

The second route assumes a stationary, spatially homogeneous distribution. It needs the invariants and the balances, but no solution for the velocity as a function of time. It leaves the amount of $f_t$ undetermined. Because $f_t$ does not depend on $\varphi$, trapped carriers have mean velocity $-u\hat{\mathbf y}$, and \eqref{eq:hall} applies to the streaming part $f_s$ alone.